# Maximum flat-band shift from holes trapped in an irradiated oxide: a numerical check

```python
"""Largest flat-band shift from radiation-generated holes in SiO2 on silicon.

Result under test: shift = -q*g*D*t**2/eps, about -0.38 V for 1 krad, 100 nm.
q: elementary charge; g: pairs per volume per rad; D: dose in the oxide (rad);
t: oxide thickness; eps: oxide permittivity. The bound assumes no recombination,
all electrons removed, and all holes trapped at the silicon interface.
Further estimates size recombination, incomplete trapping, trap depth,
tunnel annealing, interface traps and field effects. SI units are used inside,
except for doses in rad, energies in eV and some depths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.spatial import cKDTree

q = const.e
hbar = const.hbar
nm = 1e-9
per_cm2 = 1e4
per_cm3 = 1e6
MV_per_cm = 1e8

# Stated problem
pair_rate = 8.1e12 * per_cm3
dose = 1000.0
thickness = 100 * nm
relative_eps = 3.9
eps = relative_eps * const.epsilon_0

# Rough typical parameters for the size of neglected effects
mass_density = 2200.0
pair_energy = 17.0
oxide_field = 1.0 * MV_per_cm
pair_separation = 5 * nm
trap_density = 1e13 * per_cm2
cross_section = 3e-14 * 1e-4
trap_layer = 5 * nm
barrier = 3.1
tunnel_mass = 0.5 * const.m_e
attempt_rate = 1e13
wait_time = 1e5
interface_traps = 1e10 * per_cm2
breakdown_field = 10 * MV_per_cm

# The bound
hole_density = pair_rate * dose
hole_sheet = hole_density * thickness
capacitance = eps / thickness
max_shift = -q * pair_rate * dose * thickness**2 / eps

# Pair generation follows from absorbed energy and energy per pair.
pair_rate_energy = 0.01 * mass_density / (pair_energy * q)
assert abs(pair_rate_energy / pair_rate - 1) < 0.01


def flatband_voltage(power, cells=4000):
    """Gate voltage giving zero field at silicon for holes distributed as x**power."""
    step = thickness / cells
    s = np.linspace(0, 1, cells + 1)
    charge = q * hole_sheet * (power + 1) * s**power / thickness
    bands = np.ones((3, cells - 1))
    bands[1] = -2

    def silicon_field(gate_voltage):
        rhs = -charge[1:-1] * step**2 / eps
        rhs[0] -= gate_voltage
        potential = solve_banded((1, 1), bands, rhs)
        return potential[-1] / step + charge[-1] * step / (2 * eps)

    field_zero = silicon_field(0.0)
    return -field_zero / (silicon_field(1.0) - field_zero)


# Poisson solutions against the first-moment law, including a near-sheet profile.
poisson_shifts = {}
for power in (0, 3, 200):
    poisson_shifts[power] = flatband_voltage(power)
    centroid = thickness * (power + 1) / (power + 2)
    moment_shift = -q * hole_sheet * centroid / eps
    assert abs(poisson_shifts[power] / moment_shift - 1) < 1e-3
assert abs(poisson_shifts[200] / max_shift - 1) < 0.01
assert abs(abs(max_shift) - 0.38) < 0.005


# Isolated-pair recombination: lengths in initial separations, applied field = 1.
def is_captured(cosine, strength):
    def velocity(_, position):
        radial, axial = position
        cube = np.hypot(radial, axial)**3
        return [-strength * radial / cube, 1 - strength * axial / cube]

    def reaches_partner(_, position):
        return np.hypot(*position) - 0.02

    def escapes(_, position):
        return position[1] - 3.0

    reaches_partner.terminal = True
    escapes.terminal = True
    start = [np.sqrt(1 - cosine**2), cosine]
    path = solve_ivp(velocity, (0, 60), start, rtol=1e-7, atol=1e-9,
                     events=(reaches_partner, escapes))
    return len(path.t_events[0]) > 0


capture_fraction = q / (4 * np.pi * eps * pair_separation**2 * oxide_field)
assert capture_fraction < 1
for strength in (capture_fraction, 0.5, 0.8):
    low, high = -0.9999, 0.9999
    assert is_captured(low, strength) and not is_captured(high, strength)
    for _ in range(14):
        middle = (low + high) / 2
        if is_captured(middle, strength):
            low = middle
        else:
            high = middle
    trajectory_fraction = (1 + (low + high) / 2) / 2
    assert abs(trajectory_fraction - strength) < 2e-3
pair_yield = 1 - capture_fraction

# Trapping probability compared with coverage by randomly placed discs.
trapped_fraction = 1 - np.exp(-cross_section * trap_density)
rng = np.random.default_rng(12)
disc_count = 40000
disc_radius = np.sqrt(cross_section * trap_density / (np.pi * disc_count))
discs = cKDTree(rng.random((disc_count, 2)), boxsize=1.0)
distances, _ = discs.query(rng.random((200000, 2)))
assert abs(np.mean(distances < disc_radius) - trapped_fraction) < 0.01

# Decay constant compared with the tail of a diagonalized finite-well state.
decay = np.sqrt(2 * tunnel_mass * barrier * q) / hbar
grid = np.linspace(-3, 3, 2401) * nm
spacing = grid[1] - grid[0]
well_top = 3.3
kinetic = hbar**2 / (2 * tunnel_mass * spacing**2 * q)
well_potential = np.where(np.abs(grid) < 1 * nm, 0.0, well_top)
energies, states = eigh_tridiagonal(2 * kinetic + well_potential,
                                    -kinetic * np.ones(len(grid) - 1),
                                    select='i', select_range=(0, 0))
first, last = np.searchsorted(grid, [1.2 * nm, 2.0 * nm])
tail_slope = -np.log(abs(states[last, 0] / states[first, 0]))
tail_slope /= grid[last] - grid[first]
well_decay = np.sqrt(2 * tunnel_mass * (well_top - energies[0]) * q) / hbar
assert abs(tail_slope / well_decay - 1) < 2e-3

# Tunnel annealing: depth is measured from the silicon interface.
rate_time = attempt_rate * wait_time
front = (np.log(rate_time) + np.euler_gamma) / (2 * decay)
assert 0 < front < trap_layer
anneal_factor = (1 - front / trap_layer)
anneal_factor *= 1 - (front + trap_layer) / (2 * thickness)


def surviving_lever(depth_nm):
    survival = np.exp(-rate_time * np.exp(-2 * decay * depth_nm * nm))
    return survival * (1 - depth_nm * nm / thickness)


anneal_integral = quad(surviving_lever, 0, trap_layer / nm,
                       points=[front / nm], limit=200)[0] / (trap_layer / nm)
assert abs(anneal_integral - anneal_factor) < 1e-3

# Depth factor compared with a Poisson solution for uniformly filled near-silicon traps.
depth_factor = 1 - trap_layer / (2 * thickness)
cells = 4000
step = thickness / cells
centres = (np.arange(cells) + 0.5) * step
layer_charge = np.where(centres > thickness - trap_layer,
                        q * hole_sheet / trap_layer, 0.0)
# Outward from silicon: zero field there, then Gauss's law cell by cell.
field = 0.0
gate_potential = 0.0
for charge in layer_charge[::-1]:
    new_field = field - charge * step / eps
    gate_potential += (field + new_field) * step / 2
    field = new_field
assert abs(gate_potential / (max_shift * depth_factor) - 1) < 1e-3

prompt_shift = max_shift * pair_yield * trapped_fraction * depth_factor
later_shift = max_shift * pair_yield * trapped_fraction * anneal_factor
filled_traps = hole_sheet * pair_yield * trapped_fraction / trap_density
field_step = q * hole_sheet / eps
interface_shift = q * interface_traps / capacitance
barrier_drop = oxide_field * front / 2

# Fowler-Nordheim exponent by direct quadrature through the triangular barrier.
barrier_width = barrier / oxide_field


def local_decay(fraction):
    height = barrier * (1 - fraction) * q
    return np.sqrt(2 * tunnel_mass * height) / hbar


tunnel_exponent = 2 * barrier_width * quad(local_decay, 0, 1)[0]
assert oxide_field + field_step < breakdown_field

print(f"Given pair rate: {pair_rate/per_cm3:.2e} per cm3 per rad")
print(f"Dose in oxide: {dose/1000:.1f} krad")
print(f"Oxide thickness: {thickness/nm:.0f} nm")
print(f"Relative permittivity: {relative_eps:.1f}")
print(f"Rough oxide density: {mass_density/1000:.1f} g/cm3")
print(f"Rough energy per pair: {pair_energy:.0f} eV")
print(f"Pair rate from energy: {pair_rate_energy/per_cm3:.2e} per cm3 per rad")
print(f"Generated hole density: {hole_density/per_cm3:.2e} per cm3")
print(f"Holes per area: {hole_sheet/per_cm2:.2e} per cm2")
print(f"Hole charge per area: {q*hole_sheet*100:.4f} uC/cm2")
print(f"Oxide capacitance: {capacitance*100:.4f} uF/cm2")
print(f"Maximum flat-band shift: {max_shift:.4f} V")
print(f"Maximum magnitude, rounded: {abs(max_shift):.2f} V")
print(f"Poisson shift, uniform holes: {poisson_shifts[0]:.4f} V")
print(f"Poisson shift, x^3 profile: {poisson_shifts[3]:.4f} V")
print(f"Poisson shift, x^200 profile: {poisson_shifts[200]:.4f} V")
print(f"Oxide field: {oxide_field/MV_per_cm:.1f} MV/cm")
print(f"Rough initial pair separation: {pair_separation/nm:.1f} nm")
print(f"Recombined fraction, drift only: {capture_fraction:.3f} (no unit)")
print(f"Pair yield, drift only: {pair_yield:.3f} (no unit)")
print(f"Rough trap density: {trap_density/per_cm2:.1e} per cm2")
print(f"Rough capture cross-section: {cross_section*1e4:.1e} cm2")
print(f"Trapped fraction of holes crossing whole layer: {trapped_fraction:.3f} (no unit)")
print(f"Fraction of traps filled: {filled_traps:.2e} (no unit)")
print(f"Rough trap-layer thickness: {trap_layer/nm:.1f} nm")
print(f"Trap-depth shift factor: {depth_factor:.3f} (no unit)")
print(f"Estimated shift without tunnel annealing: {prompt_shift:.4f} V")
print(f"Rough tunnel barrier: {barrier:.1f} eV")
print(f"Rough tunnelling mass: {tunnel_mass/const.m_e:.1f} electron masses")
print(f"Rough attempt rate: {attempt_rate:.1e} per s")
print(f"Wait after irradiation: {wait_time:.1e} s")
print(f"Amplitude decay constant: {decay*nm:.3f} per nm")
print(f"Annealing front depth: {front/nm:.2f} nm")
print(f"Front advance per decade: {np.log(10)/(2*decay)/nm:.3f} nm")
print(f"Annealing and depth factor: {anneal_factor:.3f} (no unit)")
print(f"Estimated shift after annealing: {later_shift:.4f} V")
print(f"Mean barrier lowering to front: {barrier_drop:.3f} eV")
print(f"Rough interface-trap density: {interface_traps/per_cm2:.1e} per cm2")
print(f"Interface-trap shift magnitude: {interface_shift:.4f} V")
print(f"Field step across full hole sheet: {field_step/MV_per_cm:.4f} MV/cm")
print(f"Rough breakdown field: {breakdown_field/MV_per_cm:.0f} MV/cm")
print(f"Fowler-Nordheim exponent: {tunnel_exponent:.1f} (no unit)")
print("no test failed")
```

Output:

```
Given pair rate: 8.10e+12 per cm3 per rad
Dose in oxide: 1.0 krad
Oxide thickness: 100 nm
Relative permittivity: 3.9
Rough oxide density: 2.2 g/cm3
Rough energy per pair: 17 eV
Pair rate from energy: 8.08e+12 per cm3 per rad
Generated hole density: 8.10e+15 per cm3
Holes per area: 8.10e+10 per cm2
Hole charge per area: 0.0130 uC/cm2
Oxide capacitance: 0.0345 uF/cm2
Maximum flat-band shift: -0.3758 V
Maximum magnitude, rounded: 0.38 V
Poisson shift, uniform holes: -0.1879 V
Poisson shift, x^3 profile: -0.3007 V
Poisson shift, x^200 profile: -0.3740 V
Oxide field: 1.0 MV/cm
Rough initial pair separation: 5.0 nm
Recombined fraction, drift only: 0.148 (no unit)
Pair yield, drift only: 0.852 (no unit)
Rough trap density: 1.0e+13 per cm2
Rough capture cross-section: 3.0e-14 cm2
Trapped fraction of holes crossing whole layer: 0.259 (no unit)
Fraction of traps filled: 1.79e-03 (no unit)
Rough trap-layer thickness: 5.0 nm
Trap-depth shift factor: 0.975 (no unit)
Estimated shift without tunnel annealing: -0.0809 V
Rough tunnel barrier: 3.1 eV
Rough tunnelling mass: 0.5 electron masses
Rough attempt rate: 1.0e+13 per s
Wait after irradiation: 1.0e+05 s
Amplitude decay constant: 6.378 per nm
Annealing front depth: 3.29 nm
Front advance per decade: 0.181 nm
Annealing and depth factor: 0.327 (no unit)
Estimated shift after annealing: -0.0271 V
Mean barrier lowering to front: 0.165 eV
Rough interface-trap density: 1.0e+10 per cm2
Interface-trap shift magnitude: 0.0464 V
Field step across full hole sheet: 0.0376 MV/cm
Rough breakdown field: 10 MV/cm
Fowler-Nordheim exponent: 263.6 (no unit)
no test failed
```
